# Trimethylaluminium exposure for 99 percent surface coverage at 473 K

## Question

I am trying to work out how much trimethylaluminium, Al(CH₃)₃, a surface must see during one half-cycle of atomic layer deposition. The temperature is 473 K, the surface has 4 adsorption sites per square nanometre, and the initial sticking probability is 0.01. I want the exposure, meaning pressure times time, that fills 99 percent of the sites.

My attempt was this. I need $0.99\times 4\times10^{18}=3.96\times10^{18}$ adsorbed molecules per square metre. If one impact in a hundred sticks, that takes $3.96\times10^{20}$ impacts per square metre. I found a formula for the impact rate, $p/\sqrt{2\pi mkT}$, which gives $1.4269\times10^{22}$ impacts per square metre and second at 1 Pa. Dividing, I get 0.0278 s at 1 Pa, so 0.0278 Pa s.

But the sticking probability is called "initial", so presumably it drops as the surface fills. If only 1 percent of the sites are left at the end, it should have dropped to 0.0001, and with that value I get 2.78 Pa s, a hundred times more. Which sticking probability should I use? Would the average of the two do? I also don't see where the square root comes from, or whether it matters that the pressure in a real pulse rises and falls.

## Answer

Neither value can be used for the whole fill, and their plain average does not work either. The sticking probability changes while the molecules arrive, so the coverage has to be followed by a differential equation. Your two numbers are still useful: the sticking probability lies between 0.0001 and 0.01 throughout, so the answer must lie between 0.0278 and 2.78 Pa s.

### What is being assumed

Let $N$ be the number of sites per area and $\theta$ the filled fraction, with $\theta=0$ at the start. I take a site to be the place occupied by one adsorbed molecule. A molecule that hits an empty site sticks with probability $s_0=0.01$; one that hits a filled site returns to the gas. This rejection makes the process self-limiting. Adsorbed molecules do not leave again, all sites are equivalent, and a filled site does not affect its neighbours.

The gas is ideal, consists of single Al(CH₃)₃ molecules rather than dimers, and has the temperature $T=473$ K. The surface is flat, and $p$ is the partial pressure of trimethylaluminium directly above it. A carrier gas does not count towards $p$.

### Where the square root comes from

Let $v$ be the velocity component towards the surface. In a gas at equilibrium it follows the Maxwell distribution

$$
f(v)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/2kT},
$$

where $m$ is the mass of one molecule and $k$ is Boltzmann's constant. The distribution is normalized over all $v$ from $-\infty$ to $\infty$.

During a short time $dt$, molecules with velocity $v>0$ reach the surface if they start within a distance $v\,dt$ of it. Per unit area, this layer has volume $v\,dt$. With $n$ molecules per volume, it holds $n f(v)\,dv\,v\,dt$ molecules of the required velocity. Molecules with $v<0$ move away and do not contribute. The impact rate per area is therefore

$$
\Phi=n\int_0^\infty v f(v)\,dv
=n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}\,dv .
$$

The integrand is a derivative:

$$
v\,e^{-mv^2/2kT}=-\frac{kT}{m}\,\frac{d}{dv}e^{-mv^2/2kT}.
$$

The exponential falls from 1 at $v=0$ to 0 at infinity, so the integral equals $kT/m$. This gives

$$
\Phi=n\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}=n\sqrt{\frac{kT}{2\pi m}} .
$$

Now insert the ideal gas law, $n=p/kT$:

$$
\Phi=\frac{p}{kT}\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .
$$

The temperature ends up in the denominator for a simple reason. At fixed pressure, heating the gas makes the molecules faster by a factor $\sqrt T$, but thins the gas by a factor $1/T$. The thinning wins, and the impact rate falls as $1/\sqrt T$.

The square root has the unit of momentum, kg m/s. Since 1 Pa is 1 kg m⁻¹ s⁻², dividing a pressure by it gives m⁻² s⁻¹, as an impact rate should have.

### The balance of sites

Of the $\Phi$ impacts per area and time, a fraction $1-\theta$ meets empty sites. Of these, a fraction $s_0$ sticks. The sticking probability averaged over the whole surface is thus

$$
s(\theta)=s_0(1-\theta),
$$

which is the drop you suspected. The number of filled sites per area is $N\theta$, and each sticking molecule raises it by one:

$$
N\frac{d\theta}{dt}=s_0(1-\theta)\,\frac{p(t)}{\sqrt{2\pi mkT}} .
$$

I have left the pressure free to vary in time. Divide by $N(1-\theta)$ and integrate from the empty surface at time 0 to coverage $\theta$ at time $t$:

$$
\int_0^\theta\frac{d\theta'}{1-\theta'}
=\frac{s_0}{N\sqrt{2\pi mkT}}\int_0^t p(t')\,dt' .
$$

The left side is $-\ln(1-\theta)$, because the derivative of $-\ln(1-\theta')$ is $1/(1-\theta')$ and the lower limit contributes $\ln 1=0$. The integral on the right is the exposure, which I call $X$. Solving for it gives

$$
X=X_0\,\ln\frac{1}{1-\theta},
\qquad
X_0=\frac{N}{s_0}\sqrt{2\pi mkT}.
$$

Solved for the coverage instead, the same relation reads

$$
\theta=1-e^{-X/X_0}.
$$

So $X_0$ is the exposure that reduces the number of empty sites by a factor $e$.

### The numbers

The molecular weight follows from the atomic weights of one aluminium, three carbon and nine hydrogen atoms:

$$
26.982+3(12.011)+9(1.008)=72.087 .
$$

Multiplied by the atomic mass constant, this is $m=1.1970\times10^{-25}$ kg. At 473 K the thermal energy is $kT=6.5305\times10^{-21}$ J. Hence

$$
\sqrt{2\pi mkT}
=\sqrt{2\pi(1.1970\times10^{-25})(6.5305\times10^{-21})}
=7.0083\times10^{-23}\ \text{kg m/s}.
$$

With $N=4\times10^{18}$ m⁻²,

$$
X_0=\frac{4\times10^{18}}{0.01}\times7.0083\times10^{-23}
=0.0280\ \text{Pa s}.
$$

For $\theta=0.99$ the logarithm is $\ln(1/0.01)=\ln100=4.6052$, and the required exposure is

$$
X=4.6052\,X_0=0.129\ \text{Pa s}.
$$

In the unit used in surface science, 1 langmuir $=10^{-6}$ Torr s, this is 968 L. At a steady 1 Pa it takes 0.129 s. Since the sticking probability is given as 0.01 without further digits, a practical statement is "about 0.13 Pa s". An error in $s_0$ passes straight into the result: half the sticking probability means twice the exposure.

### Why your estimates miss

Your first estimate keeps the sticking probability at $s_0$ and so gives $\theta X_0=0.0278$ Pa s. The correct result is larger by the factor

$$
\frac{\ln100}{0.99}=4.65 .
$$

The missing part is the impacts on sites that are already filled. Your estimate is good at the start, where $X\ll X_0$ and the exponential can be expanded:

$$
\theta=\frac{X}{X_0}-\frac12\left(\frac{X}{X_0}\right)^2+\dots
$$

The first term is constant sticking. It fails once $X$ becomes comparable with $X_0$.

Your second estimate, 2.78 Pa s, makes the opposite error: it treats the whole fill as if it were as slow as its last moment.

To see which average would be right, write the balance for a general sticking probability $s(\theta)$. Separating variables as before gives

$$
X=N\sqrt{2\pi mkT}\int_0^\theta\frac{d\theta'}{s(\theta')} .
$$

What counts is the average of $1/s$ over the coverage, not the average of $s$. The midpoint of your two values is $(0.01+0.0001)/2=0.00505$. Using it would give $0.0278\times0.01/0.00505=0.055$ Pa s, less than half the correct exposure. The reciprocal gives weight to the late, slow part of the fill, where most impacts are wasted.

The effective constant value can be found by counting impacts. Their number per site is

$$
\frac{X}{N\sqrt{2\pi mkT}}=\frac{\ln100}{s_0}=460.5 ,
$$

and these fill 0.99 of a site on average. The mean sticking probability per impact is therefore $0.99/460.5=0.00215$, about a fifth of the initial value.

### What the last few percent cost

Each reduction of the empty fraction by a factor of ten requires the same further exposure, $X_0\ln10=0.0645$ Pa s:

| Coverage | Exposure (Pa s) |
|---|---|
| 90 percent | 0.0645 |
| 99 percent | 0.1291 |
| 99.9 percent | 0.1936 |

Half of the exposure for 99 percent already fills 90 percent of the sites. The second half adds 9 percent. Going on to 99.9 percent costs another half of the 99 percent exposure and adds 0.9 percent. The rate equation gives $\theta=1$ at no finite exposure, which is why a target such as 99 percent has to be named. On a surface with a finite number of sites the last one does get filled eventually, but the exposure at which this happens is a matter of chance.

### The same law from single impacts

The exponential can be understood without a differential equation. Take a surface with $M$ sites and let molecules strike it at random. A given empty site is hit by the next molecule with probability $1/M$ and filled by it with probability $s_0/M$. The probability that it is still empty after $j$ impacts is

$$
\left(1-\frac{s_0}{M}\right)^j\approx e^{-s_0j/M}
$$

for large $M$. Here $j/M$ is the number of impacts per site. Setting the right side equal to 0.01 gives $j/M=\ln100/s_0$, as before.

A simulation of such impacts on 200000 sites gave a coverage of 0.8995 after half of the calculated exposure and 0.9901 after all of it. The expected values are 0.90 and 0.99, with standard deviations of 0.0007 and 0.0002 from the random counts, so the agreement is as close as the statistics allow.

### Does the pulse shape matter?

In this model it does not. The pressure entered the solution through $\int p\,dt$ alone. A short pulse at high pressure and a long one at low pressure give the same coverage if their integrals agree.

As an example, take a pulse that rises smoothly and then decays,

$$
p(t)=\frac{X}{\tau^2}\,t\,e^{-t/\tau},\qquad \tau=0.05\ \text{s}.
$$

Because $\int_0^\infty t\,e^{-t/\tau}dt=\tau^2$, its total exposure is $X$. Its maximum lies at $t=\tau$, where the derivative of $t\,e^{-t/\tau}$ vanishes, and has the height $X/(e\tau)=0.950$ Pa. Integrating the site balance numerically through this pulse gives a final coverage of 0.990000. The numerical output below includes this case and the steady pressure of 1 Pa.

The result relies on two properties: the filling rate is proportional to $p$, and nothing happens when $p=0$. Desorption breaks the second one. Suppose each adsorbed molecule leaves with a probability $k_d$ per unit time. At constant pressure the balance becomes

$$
\frac{d\theta}{dt}=r(1-\theta)-k_d\theta,
\qquad
r=\frac{s_0\Phi}{N}.
$$

The coverage now levels off where the right side vanishes, so that $r=(r+k_d)\theta$ and

$$
\theta_\infty=\frac{r}{r+k_d}.
$$

To pass 99 percent, this limit must exceed 0.99, which requires $r>99\,k_d$. At 1 Pa,

$$
r=\frac{0.01\times1.4269\times10^{22}}{4\times10^{18}}
=35.7\ \text{s}^{-1},
$$

so $k_d$ must be below 0.36 s⁻¹. At 0.01 Pa, $r$ is a hundred times smaller, so $k_d$ must be below 0.0036 s⁻¹. With desorption, a low pressure may never reach the target however long you wait, and exposure alone no longer determines the coverage.

### If a molecule needs two sites

Check what your "4 sites per square nanometre" refers to. If it is the density of surface hydroxyl groups, one molecule may react with more than one of them, and the calculation changes.

Suppose a molecule needs two neighbouring empty sites and fills both. If the empty sites stay randomly distributed, which is a mean-field assumption, the chance of finding such a pair is $(1-\theta)^2$. Each sticking event fills two sites, so

$$
N\frac{d\theta}{dt}=2s_0(1-\theta)^2\,\Phi .
$$

Separating variables as before, and using

$$
\int_0^\theta\frac{d\theta'}{(1-\theta')^2}
=\frac{1}{1-\theta}-1=\frac{\theta}{1-\theta},
$$

one finds

$$
X=\frac{X_0}{2}\,\frac{\theta}{1-\theta}.
$$

For $\theta=0.99$ the last fraction is 99, and the exposure becomes $0.0280\times99/2=1.4$ Pa s, about eleven times the one-site result. At the start, this surface fills twice as fast as the one-site surface. At the end it is much slower, because pairs of empty sites become rare sooner than single ones.

Even this may be too optimistic. If adsorbed molecules cannot move, an empty site whose neighbours are all filled can never take part in a pair. Such stranded sites put a ceiling on the coverage that the mean-field equation does not contain. The figure of 0.13 Pa s therefore belongs to the reading in which one molecule takes one site.

### From the surface to the reactor

The exposure calculated here is the one at the surface, and the gas must be able to supply it. The surface takes up $3.96\times10^{18}$ molecules per square metre. At 1 Pa and 473 K the gas contains

$$
n=\frac{p}{kT}=\frac{1}{6.5305\times10^{-21}}
=1.53\times10^{20}\ \text{m}^{-3}.
$$

The uptake therefore equals the content of a gas layer of thickness

$$
\frac{3.96\times10^{18}}{1.53\times10^{20}}=0.026\ \text{m}.
$$

If the chamber is closed after filling to 1 Pa and has less than about 2.6 cm of gas above each reacting surface, it does not hold enough molecules, whatever the waiting time. With more gas than that, the pressure still falls during the fill, and the integral must be taken over the falling pressure. A steady 1 Pa requires fresh gas to flow in.

Deep holes and trenches add a second difficulty. Molecules reach the bottom after many wall collisions and can be consumed on the way, so the local pressure there lags behind the pressure at the opening. The formula for $X$ still applies to each small patch of wall if $p$ is replaced by the local impact rate times $\sqrt{2\pi mkT}$. The exposure at the opening must then be larger than 0.13 Pa s for the bottom to reach 99 percent.

Finally, 473 K enters the formula only through $\sqrt T$, a weak dependence. The sticking probability may itself change with temperature, since it describes a chemical reaction. To use the result at another temperature, you need the value of $s_0$ that belongs to it.

## Numbers as computed

```
Temperature: 473 K
Site density: 4.000e+18 1/m^2
Initial sticking probability: 0.01
Target coverage: 0.99
Atomic weights Al, C, H: 26.982, 12.011, 1.008
Molecular weight of Al(CH3)3: 72.087
Molecular mass m: 1.1970e-25 kg
Thermal energy kT: 6.5305e-21 J
sqrt(2 pi m k T): 7.0083e-23 kg m/s
Impact rate at 1 Pa, formula: 1.4269e+22 1/(m^2 s)
Impact rate at 1 Pa, quadrature: 1.4269e+22 1/(m^2 s)
ln(1/(1-theta)): 4.6052
Exposure for 99 percent: 0.1291 Pa s
Same exposure in langmuir: 968 L
Impacts per site: 460.5
Mean sticking over the fill: 0.00215
Time at steady 1 Pa, integrated: 0.1291 s
Pulse time constant: 0.05 s
Pulse peak pressure: 0.950 Pa
Coverage after smooth pulse: 0.990000
Simulated sites: 200000
Simulated coverage, half exposure: 0.8995
  expected standard deviation: 0.0007
Simulated coverage, full exposure: 0.9901
  expected standard deviation: 0.0002
Constant-sticking estimate: 0.0278 Pa s
True exposure / that estimate: 4.65
Exposure for 90 percent: 0.0645 Pa s
Exposure for 99.9 percent: 0.1936 Pa s
Ratio 99.9 to 99 percent: 1.500
```
